# Root-mean-square potential energy of randomly placed screened charges

## The physical situation

In an amorphous chalcogenide some atoms have one bond too many or one too few. Such coordination defects can carry charge: some are positive, others negative, and the glass as a whole stays neutral. A carrier moving through the film does not see a flat band edge. Its energy rises near defects that repel it and falls near those that attract it. How large are these variations, and how do they depend on the defect density and on the distance over which each charge is screened?

For defects placed at random, the answer derived here is

$$W=q\sqrt{2\pi N\lambda},\qquad q=\frac{e^2}{4\pi\epsilon},\quad \epsilon=\epsilon_0\epsilon_r .$$

Here $W$ is the root-mean-square (rms) potential energy, $N$ the density of charged defects counting both signs, and $\lambda$ the screening length. SI electrostatics is used, and $q$ has the dimension energy times length. The square root covers the product $N\lambda$.

## The energy due to one defect

Let states in the gap have a constant density $g$ per volume and energy around the Fermi level, and let them exchange electrons until that level is uniform. An electrostatic potential $\phi$ lowers electron energies by $e\phi$. The states then take up $ge\phi$ extra electrons per volume, with charge density $-e^2g\phi$. Adding this to the defect charge density $\rho$ in Poisson's equation gives

$$\nabla^2\phi=-\frac{\rho-e^2g\phi}{\epsilon}
\quad\Longrightarrow\quad
\nabla^2\phi-\frac{\phi}{\lambda^2}=-\frac{\rho}{\epsilon},
\qquad
\lambda^2=\frac{\epsilon}{e^2g}=\frac{1}{4\pi qg}.$$

The last form uses $\epsilon/e^2=1/(4\pi q)$. This treatment requires $g$ to be constant over the energies $e\phi$ that occur, and the screening charge to be smooth rather than made of single electrons.

For a point charge $+e$ at the origin, write $\phi=f(r)/r$. Away from the origin $\nabla^2\phi=f''/r$, so $f''=f/\lambda^2$. The growing exponential is rejected, leaving $\phi=A e^{-r/\lambda}/r$. To find $A$, integrate the field equation over a small sphere of radius $r$. The integral of $\phi/\lambda^2$ vanishes as $r^2$, while the flux gives

$$-4\pi r^2\phi'(r)\to4\pi A=\frac{e}{\epsilon}.$$

Hence $A=e/(4\pi\epsilon)$. A carrier of charge $\pm e$ has energy $s\,v(r)$ near a singly charged defect, with

$$v(r)=\frac{q}{r}e^{-r/\lambda},$$

where $s=+1$ if the defect repels the carrier and $s=-1$ if it attracts it.

## Mean and variance

Let the defects sit independently and uniformly, with densities $N_+$ and $N_-$ for the two values of $s$, and $N=N_++N_-$. Divide space into cells of volume $\Delta V$, so small that double occupation can be neglected. Cell $j$ holds $n_j=0$ or $1$ defect, and the energy at a chosen point is

$$U=\sum_j n_js_jv_j .$$

The average of $n_js_j$ is $(N_+-N_-)\Delta V$. Letting the cells shrink,

$$\langle U\rangle=(N_+-N_-)\int_0^\infty4\pi r^2\frac{q}{r}e^{-r/\lambda}dr
=4\pi q\lambda^2(N_+-N_-),$$

since $\int_0^\infty re^{-r/\lambda}dr=\lambda^2$. Because $4\pi q\lambda^2=1/g$, this is the shift at which the gap states compensate the excess charge. For equal densities it is zero.

For the variance, note that $n_j^2=n_j$ and $s_j^2=1$. Thus $\langle(n_js_j)^2\rangle=N\Delta V$, while the square of the mean is of order $(\Delta V)^2$ and drops out. Different cells are independent, so their variances add:

$$W^2=\langle U^2\rangle-\langle U\rangle^2=N\int v^2\,d^3r .$$

The sign of the charge has disappeared. An imbalance moves the mean but leaves this variance unchanged at fixed $N$ and $\lambda$. Inserting $v$,

$$W^2=N\int_0^\infty4\pi r^2\frac{q^2}{r^2}e^{-2r/\lambda}dr
=4\pi Nq^2\int_0^\infty e^{-2r/\lambda}dr
=2\pi Nq^2\lambda .$$

The square root is the stated result. The chosen point must be unrelated to the defect positions. At a defect site the same $W$ describes the energy from all the other defects, because independent placement gives them no knowledge of the one removed.

## Reading the square root

A sphere of radius $\lambda$ holds a number of defects proportional to $N\lambda^3$, each contributing an energy of order $q/\lambda$ with random sign. The sum is of order $\sqrt{N\lambda^3}\,q/\lambda=q\sqrt{N\lambda}$. A longer screening length weakens the typical single contribution but admits enough additional defects to win.

Without screening, random placement gives no finite answer for an infinite glass. For bare charges in a sphere of radius $R$, with the carrier at its centre, the integral is

$$W_R^2=4\pi Nq^2\int_0^Rdr=4\pi Nq^2R,$$

which grows with the size of the sample.

The law $W\propto\sqrt{N\lambda}$ treats $N$ and $\lambda$ as independent. If the gap states that screen increase in proportion to the defects, then $g\propto N$, $\lambda\propto N^{-1/2}$ and $W\propto N^{1/4}$. Doubling $N$ multiplies $W$ by 1.41 at fixed $\lambda$, but by 1.19 in this second case.

The upper limit of the variance integral also shows which defects matter. Those within $r$ supply the fraction $1-e^{-2r/\lambda}$ of $W^2$, and half comes from within $r=(\lambda/2)\ln2$. If no defect can come closer than a core radius $a$, the integral starts at $a$ and $W$ is multiplied by $e^{-a/\lambda}$. For $a\ll\lambda$ the rms value is insensitive to the exact core radius, provided the permittivity keeps its bulk value outside the core.

## How far the hills extend

Take two points a distance $d$ apart, and let a defect lie at distances $r_1$ and $r_2$ from them. For equal densities of both signs, the cell argument gives

$$C(d)=\langle U_1U_2\rangle=N\int v(r_1)v(r_2)\,d^3r .$$

In spherical coordinates about the first point, $r_2^2=r_1^2+d^2-2r_1d\cos\theta$. At fixed $r_1$ this gives $r_2dr_2=r_1d\sin\theta\,d\theta$. After the azimuth is integrated, the volume element becomes

$$2\pi r_1^2\sin\theta\,d\theta\,dr_1=\frac{2\pi}{d}r_1r_2\,dr_1dr_2 .$$

The factors $r_1r_2$ cancel the denominators of the two potentials. Put $\sigma=r_1+r_2$ and $\delta=r_1-r_2$, so that $dr_1dr_2=\tfrac12d\sigma\,d\delta$. The triangle inequalities require $\sigma\ge d$ and $|\delta|\le d$. Therefore

$$C(d)=\frac{2\pi Nq^2}{d}\int_d^\infty e^{-\sigma/\lambda}d\sigma\int_{-d}^{d}\frac{d\delta}{2}
=\frac{2\pi Nq^2}{d}\,\lambda e^{-d/\lambda}\,d
=W^2e^{-d/\lambda}.$$

The screening length is thus also the correlation length of the landscape.

## Is the distribution Gaussian?

For equal densities of both signs, one cell contributes to $\chi(t)=\langle e^{itU}\rangle$ the factor

$$1+N\Delta V\left[\tfrac12e^{itv}+\tfrac12e^{-itv}-1\right]=1-N\Delta V[1-\cos(tv)].$$

Multiplying the factors of all cells and taking the logarithm,

$$\ln\chi(t)=-N\int[1-\cos(tv)]\,d^3r .$$

If $tv$ is small over the region that matters, $1-\cos(tv)\simeq t^2v^2/2$ and $\ln\chi\simeq-t^2W^2/2$, which is a Gaussian. At $t\sim1/W$ and $r\sim\lambda$, the size of $tv$ is about $q/(\lambda W)=1/\sqrt{2\pi N\lambda^3}$. The centre of the distribution therefore approaches a Gaussian when $N\lambda^3\gg1$.

The far tail is different. A very large energy $u$ most easily arises from one defect closer than $r=q/u$, where screening is negligible. The expected number of such defects gives, to leading order at large $u$,

$$P(|U|>u)\simeq\frac{4\pi}{3}N\left(\frac{q}{u}\right)^3 .$$

The probability density falls as $u^{-4}$. The second moment is finite, but the fourth diverges for ideal point charges. A core radius removes this divergence.

## When placement is not random

**Bound pairs.** Let the defects form $N/2$ pairs per volume, each with two opposite charges a distance $d$ apart, the pairs themselves being randomly placed and oriented. One pair contributes $v(r_1)-v(r_2)$, so

$$W_p^2=\frac N2\int[v(r_1)-v(r_2)]^2d^3r
=N\int v^2d^3r-N\int v(r_1)v(r_2)d^3r .$$

The two squared terms are equal, which cancels the factor $\tfrac12$. The second integral is $C(d)$, hence

$$W_p=W\sqrt{1-e^{-d/\lambda}} .$$

For $d\ll\lambda$ this becomes $q\sqrt{2\pi Nd}$: the pair length replaces the screening length.

**A metal electrode.** Let an ideal grounded plane lie at distance $z$ from the chosen point. Each defect has an opposite image, and its energy is $v(r)-v(r^*)$, where $r^*$ is the distance from the defect to the mirror point of the chosen point. Reflection exchanges $r$ and $r^*$ and leaves the squared difference unchanged. The integral over the film side is therefore half that over all space, and the two points are $2z$ apart:

$$W^2(z)=\frac N2\int[v(r)-v(r^*)]^2d^3r=W^2\left(1-e^{-2z/\lambda}\right).$$

**Correlations frozen in from the melt.** Charges that could move before the glass set would have gathered opposite neighbours. Suppose they were in equilibrium at temperature $T_f$ and were then fixed in place, with $q$ and $\lambda$ unchanged. In a large volume $V$, define $\rho_{\mathbf k}=\sum_is_ie^{-i\mathbf k\cdot\mathbf r_i}$ and $S(k)=\langle|\rho_{\mathbf k}|^2\rangle/(NV)$. Random placement makes the cross terms vanish, so $S=1$.

With $\kappa_0=1/\lambda$, the Fourier transform of the screening equation gives $v_k=4\pi q/(k^2+\kappa_0^2)$. Without interactions, $\rho_{\mathbf k}$ is a sum of many independent terms, with Gaussian weight $\exp[-|\rho_{\mathbf k}|^2/(2NV)]$ for each $\mathbf k$ (the vectors $\mathbf k$ and $-\mathbf k$ both count). The interaction energy is $\sum_{\mathbf k}v_k|\rho_{\mathbf k}|^2/(2V)$, apart from a constant self-energy. Including its Boltzmann factor, which is justified for weak coupling, changes the exponent to

$$-\frac{|\rho_{\mathbf k}|^2}{2}\left[\frac1{NV}+\frac{v_k}{Vk_BT_f}\right].$$

The inverse of the bracket is the new mean of $|\rho_{\mathbf k}|^2$. Hence

$$S(k)=\frac1{1+Nv_k/(k_BT_f)}=\frac{k^2+\kappa_0^2}{k^2+\kappa_1^2},
\quad \kappa_1^2=\kappa_0^2+\kappa_D^2,
\quad \kappa_D^2=\frac{4\pi qN}{k_BT_f}.$$

The energy at the origin is $U=V^{-1}\sum_{\mathbf k}v_k\rho_{\mathbf k}$. Translation invariance removes correlations between different wavevectors, so

$$W_f^2=N\int\frac{d^3k}{(2\pi)^3}v_k^2S(k)
=\frac{N(4\pi q)^2}{2\pi^2}\int_0^\infty\frac{k^2\,dk}{(k^2+\kappa_0^2)(k^2+\kappa_1^2)} .$$

Partial fractions turn the integrand into

$$\frac1{\kappa_1^2-\kappa_0^2}\left[\frac{\kappa_1^2}{k^2+\kappa_1^2}-\frac{\kappa_0^2}{k^2+\kappa_0^2}\right].$$

Since $\int_0^\infty\kappa^2dk/(k^2+\kappa^2)=\pi\kappa/2$, the integral is $\pi/[2(\kappa_0+\kappa_1)]$, and

$$W_f^2=\frac{4\pi Nq^2}{\kappa_0+\kappa_1}.$$

For $\kappa_D\to0$ this returns $2\pi Nq^2\lambda$. For $\kappa_D\gg\kappa_0$, within the weak-coupling theory, it tends to $4\pi Nq^2/\kappa_D$. Then $W_f\propto N^{1/4}$ at fixed $T_f$, and the screening length no longer controls the result.

## A worked example

Take $N=2\times10^{19}\ \mathrm{cm^{-3}}=0.020\ \mathrm{nm^{-3}}$, $\epsilon_r=15$ and $\lambda=10$ nm. Then $q=0.0960$ eV nm, and

$$2\pi N\lambda=2\pi(0.020)(10)=1.257\ \mathrm{nm^{-2}},$$

$$W=0.0960\times\sqrt{1.257}=0.108\ \mathrm{eV}=108\ \mathrm{meV}.$$

This is 4.2 times the thermal energy at 300 K. Half of the variance comes from within 3.5 nm, a sphere that holds 3.5 defects on average; about 84 lie within $\lambda$. The ratio $W/(e\lambda)$ is 0.11 MV/cm: an applied field of this size changes the carrier energy by $W$ over one correlation length.

The law was tested by placing defects at random around a point, with a core radius of 0.3 nm, and averaging $U^2$ over 4000 placements in the first case and 6000 in the others. The formula column includes the factor $e^{-a/\lambda}$.

| $N$ (nm⁻³) | $\lambda$ (nm) | sampled rms (eV) | formula (eV) |
|---|---|---|---|
| 0.020 | 10 | 0.103 | 0.104 |
| 0.020 | 5 | 0.072 | 0.072 |
| 0.080 | 5 | 0.143 | 0.143 |

The differences are about 1% of the formula value or less, comparable with the sampling error. Quadrupling $N$ at fixed $\lambda$ doubles the rms energy.

Numerical inversion of $\chi(t)$ for point charges gives $|U|>W$ with probability 0.292, against 0.317 for a Gaussian. Beyond $3W$ the values are 0.0059 and 0.0027, so for point charges excursions beyond $3W$ are about twice as frequent as in a Gaussian. At $10W$ the probability is 1.03 times the single-defect law. These tails need care: $q/r$ reaches $3W$ at $r=0.30$ nm, the assumed core radius, where a continuum permittivity is doubtful. With that core, one defect alone cannot supply more than about $3W$, so the single-defect tail does not continue to $10W$.

## What the example neglects

The core reduces $W$ by 3%. An electrode 5 nm away reduces it to 0.80 of the bulk value. In the middle of a 50 nm film, one electrode lowers it by 0.3%; adding the effect of the second as if independent still leaves less than 1%. An excess of one sign amounting to $0.01N$ shifts the mean by 0.024 eV without changing $W$. The kinetic energy scale $\hbar^2/(2m_e\lambda^2)$, with the free-electron mass, is 0.4 meV. Confinement in a sphere of radius $\lambda$ costs $\pi^2$ times this, or 3.8 meV, which is small compared with $W$. The cost grows as the inverse of the mass and of the radius squared, so it can matter for a light carrier in a narrow valley.

Screening is a weaker point. The chosen $\lambda$ implies $g=8.3\times10^{18}\ \mathrm{cm^{-3}\,eV^{-1}}$. At an energy shift $W$, the states in a sphere of radius $\lambda$ supply $gW(4\pi\lambda^3/3)=3.7$ electrons. A smooth screening charge is a marginal description of so few, and the resulting error has not been calculated.

Among the effects evaluated here, departures from random placement are the largest. Pairs of point charges with $d=1$ nm would give $W_p=0.033$ eV, or 0.31 of the random value. Here the core matters: leaving out points within 0.3 nm of either charge lowers $W_p$ to about 0.024 eV. For freezing at 430 K, the defects' own Debye length $1/\kappa_D$ is 1.24 nm, far below $\lambda$. With $\kappa_0=0.100$ and $\kappa_1=0.81\ \mathrm{nm^{-1}}$,

$$\frac{W_f}{W}=\sqrt{\frac{2\kappa_0}{\kappa_0+\kappa_1}}=0.47,
\qquad W_f=0.050\ \mathrm{eV}.$$

The coupling strength $qN^{1/3}/(k_BT_f)$ is 0.70, which is not small, and the Debye length is shorter than the mean defect spacing $N^{-1/3}=3.7$ nm. The weak-coupling theory is therefore used outside its regime, and this value is only a rough estimate. It refers to point charges; leaving out points within 0.3 nm of a charge lowers it to about 0.045 eV. It also leaves out the tight binding of opposite charges into close pairs, which would tend to lower it. The structure factor itself was tested at weak coupling, with 648 interacting charges on a $12^3$ periodic grid, a box side of $6\lambda$ and $q/(k_BT\lambda)=0.055$. Averaged over the 26 wavevectors of smallest nonzero length, the ratio of simulated to predicted $S$ was 1.002, with a sampling error of up to a few percent. The mean $S$ was 0.60, clearly below the random value of 1. This supports the formula in its own regime, but does not establish its accuracy at a coupling of 0.70.

## Comparison with a phase-change film

The parameters are round values meant for an amorphous phase-change chalcogenide of the Ge–Sb–Te kind. A permittivity of 15 and a film tens of nanometres thick are roughly typical. The density of charged defects is poorly known and depends on preparation; $2\times10^{19}\ \mathrm{cm^{-3}}$ is an assumed value, as is the screening length. The activation energy of conduction in such films is roughly a few tenths of an eV, so a landscape with $W$ near 0.1 eV would not be a small perturbation. A real glass that was quenched from a melt, or that holds its charges in close pairs, breaks the assumption of random placement. For the settings above, either effect taken alone brings the estimate down to roughly 0.02 to 0.05 eV. The lower end assumes pairs 1 nm long; pairs of bond-length size, $d=0.3$ nm, give 0.018 eV for point charges and about 0.01 eV with the 0.3 nm core. The value 0.108 eV therefore belongs to independent placement and is not a prediction for every film. The numerical output that follows lists the main values used here.

## Values computed for the example and the checks

```
Total defect density N = 2.00e+19 cm^-3 = 0.020 nm^-3
Relative permittivity = 15.0
Screening length = 10.0 nm
q = e^2/(4 pi eps0 eps_r) = 0.09600 eV nm
2 pi N lam = 1.2566 nm^-2
RMS potential energy W = 0.1076 eV = 107.6 meV
W from quadrature = 0.1076 eV
Thermal energy at 300 K = 0.0259 eV
W / thermal energy = 4.16
Mean defect spacing N^(-1/3) = 3.68 nm
Mean number of defects within lam = 83.8
Half of variance from within r = 3.47 nm
Defects within that r = 3.49
Slope scale W/(e lam) = 0.108 MV/cm
Monte Carlo with core: N (nm^-3), lam (nm), rms and formula (eV)
  0.020  10.0  0.1033  0.1044
  0.020  5.0  0.0723  0.0717
  0.080  5.0  0.1428  0.1433
W ratio, N doubled, lam fixed = 1.4142
W ratio, N and g doubled = 1.1892
P(|U| > 1 W) = 0.2917, Gaussian 0.3173
P(|U| > 2 W) = 0.0436, Gaussian 0.0455
P(|U| > 3 W) = 0.0059, Gaussian 0.0027
Single-defect distance where q/r = 3 W: 0.297 nm
P(|U| > 10 W) / single-defect tail law = 1.034
Implied gap-state density g = 8.29e+18 cm^-3 eV^-1
Screening electrons g W in sphere lam = 3.74
Core radius = 0.30 nm, W factor = 0.9704
Pair separation = 1.0 nm, paired W = 0.0332 eV
Paired W / random W = 0.308
Film thickness = 50 nm
One electrode at 5 nm: W factor = 0.7951
One electrode at 25 nm: W factor = 0.9966
Mean shift for N+ - N- = 0.01 N: 0.0241 eV
hbar^2/(2 m_e lam^2) = 0.381 meV
Freezing temperature = 430 K
Defect Debye length at freezing = 1.24 nm
Coupling q N^(1/3)/(kB T_f) = 0.70
W with frozen-in correlations = 0.0504 eV
Frozen-in W / random W = 0.468
Simulated / predicted structure factor = 1.002
Simulated mean structure factor (random: 1) = 0.604
```
